The Elovich law from a rising or a distributed barrier: margin comments with problems

Conventions. θ is the fraction of adsorption sites that are filled, k the Boltzmann constant, ln the natural logarithm. Temperature T and gas pressure are constant, the pressure is absorbed into the rate constants, and nothing desorbs.

COMMENT 1. On "θ = (1/b) ln(1 + abt)": where the 1 comes from

Problem. The barrier rises with coverage as E = E₀ + gθ, and the rate is A exp(−E/kT), with A independent of θ, so that no factor for vacant sites appears. Find θ(t) for an initial coverage θ₀.

Solution. Insert the barrier into the rate:

dθ/dt = a exp(−bθ), with a = A exp(−E₀/kT) and b = g/kT.

Separate the variables, exp(bθ) dθ = a dt, and integrate from θ₀ at t = 0:

exp(bθ) − exp(bθ₀) = abt,
θ = (1/b) ln[exp(bθ₀) + abt].

The 1 is therefore exp(bθ₀) for a surface that starts clean. With t₀ = exp(bθ₀)/(ab) the result reads

θ = (1/b) ln(ab) + (1/b) ln(t + t₀).

A plot against ln(t + t₀) is straight. Against ln t the local slope is

dθ/d ln t = (1/b) t/(t + t₀),

which lies below 1/b. Reading b from that slope overestimates it, most strongly at early times. For t ≫ t₀ the initial coverage drops out, and all starts lead to the same line.

COMMENT 2. On "b follows from the slope": two times suffice

Problem. A surface that starts clean reaches θ₁ at time t₁ and 2θ₁ at time t₂. Find a and b from the law of Comment 1 without assuming late times.

Solution. Put x = exp(bθ₁). The two readings say

x − 1 = abt₁ and x² − 1 = abt₂.

Divide the second by the first: x + 1 = t₂/t₁. Hence

b = (1/θ₁) ln(t₂/t₁ − 1),
ab = (t₂/t₁ − 2)/t₁.

Since x > 1, the law requires t₂ > 2t₁. A doubling time that violates this rules out a barrier that rises in this way.

COMMENT 3. On "a uniform distribution gives likewise a logarithm": the full integral

Problem. Now each site keeps its own fixed barrier. The barriers are spread evenly from E_min to E_min + Δ, and a site with barrier E fills by first-order kinetics with rate constant ν exp(−E/kT), where ν is the same for all sites. Find θ(t) from a clean start.

Solution. A site with rate constant κ is still empty at time t with probability exp(−κt). Averaging over the barriers gives

θ = 1 − (1/Δ) ∫ exp[−νt exp(−E/kT)] dE, from E_min to E_min + Δ.

Substitute u = νt exp(−E/kT), so that dE = −kT du/u. Let k_f be the rate constant of the fastest sites and k_s that of the slowest, with k_s = k_f exp(−Δ/kT). The limits become k_f t and k_s t. Define

J(x) = ∫ exp(−u)/u du, from x to ∞.

Then

θ = 1 − (kT/Δ) [J(k_s t) − J(k_f t)].

Because dJ/dx = −exp(−x)/x, the rate is

dθ/dt = (kT/Δ) [exp(−k_s t) − exp(−k_f t)]/t.

When k_f t ≫ 1 and k_s t ≪ 1, the bracket is close to 1 and the rate falls as 1/t. That is the logarithm in differential form.

COMMENT 4. On "+ const": its value, and the error

Problem. Find the constant in the logarithmic law of the distributed barrier, and bound what is left out.

Solution. Define D(x) = ∫ [1 − exp(−u)]/u du, from 0 to x. Then

J(x) = −C − ln x + D(x).

Both sides have the derivative −exp(−x)/x, so they can differ by a constant alone. At x = 1 the relation demands C = D(1) − J(1), which is a known integral for Euler's constant, C = 0.5772.

Use this form for J(k_s t) and keep J(k_f t) as it stands. Since ln(k_s t) = ln(k_f t) − Δ/kT, the leading 1 cancels:

θ = (kT/Δ) [ln(k_f t) + C] + R,
R = (kT/Δ) [J(k_f t) − D(k_s t)].

In J the factor 1/u is at most 1/x, so J(x) < exp(−x)/x. In D the integrand is below 1, so D(x) < x. Therefore

−(kT/Δ) k_s t < R < (kT/Δ) exp(−k_f t)/(k_f t).

R can be dropped for 1/k_f ≪ t ≪ 1/k_s. The two ends of this window stand in the ratio exp(Δ/kT), so Δ ≫ kT is what opens it.

The constant has a picture. Multiplied by Δ, the law says that the coverage is the same as if all sites with barriers below

E* = E_min + kT [ln(k_f t) + C]

were full and all others empty. The front E* climbs by kT for each factor e in time.

COMMENT 5. On "the two pictures are equivalent": in the window, but not at the start

Problem. Fit the law of Comment 1, for a clean start and t ≫ t₀, to the window of Comment 4. Compare the fitted a with the initial rate of the distributed sites.

Solution. Equal slopes require b = Δ/kT, that is, g = Δ. Equal intercepts require ab = k_f exp(C). Hence

a = (kT/Δ) k_f exp(C).

The initial rate of the distributed sites is the average of their rate constants,

(1/Δ) ∫ ν exp(−E/kT) dE = (kT/Δ)(k_f − k_s).

The ratio of the fitted a to this rate is exp(C)/[1 − exp(−Δ/kT)], which tends to exp(C) = 1.78 for Δ ≫ kT. If the barriers are distributed, the fitted a is thus not the initial rate but exceeds it by this factor.

Temperature does not separate the pictures through the slope: kT/g and kT/Δ are both proportional to T if g and Δ are constants.

COMMENT 6. On "the uptake of O₂ on NiO follows the Elovich law": what two readings tell

Problem. A NiO film exposes (100) faces and takes up O₂ at 300 K. Made-up readings for this exercise are 2 × 10¹⁴ molecules per cm² after 60 s and twice that after 6000 s, from a clean start. The model assumes one molecule per surface Ni site and the site density of the ideal bulk-terminated face. Evaluate both pictures, predict the coverage at 86400 s, and find out whether a reading at 1 s could tell them apart.

Solution. Sites. The cubic cell edge of NiO is 4.171 Å (compiled value, Liu 2019). A cell face on (100) holds two Ni atoms, one at the centre and four quarters at the corners, so the site density is 2/(cell edge)² = 1.15 × 10¹⁵ per cm². The first reading is then θ₁ = 0.174.

Rising barrier. Comment 2 gives b = 26.4 and ab = 1.63 per s, so g = bkT = 0.683 eV for a rise from θ = 0 to θ = 1.

Distributed barrier. Write the window law at both times and subtract: θ₁ = (kT/Δ) ln(t₂/t₁). Put this back into the law at t₁: k_f = (t₂/t₁²) exp(−C). The numbers are

Δ = 0.684 eV,
k_f = 0.936 per s,
1/k_s = 3.35 × 10¹¹ s.

The window must contain the times used. At the first reading k_f t = 56.1, and at the time of the prediction k_s t = 2.58 × 10⁻⁷. By the bounds of Comment 4, R can be dropped at both readings and at the prediction.

What does not depend on the site count. Between the clean surface and the second reading, the rising barrier has gone up by 2gθ₁ = 2kT ln(t₂/t₁ − 1) = 0.238 eV. The front E* has climbed from E_min by 2Δθ₁ = 2kT ln(t₂/t₁) = 0.238 eV. The site density cancels from both. It enters g and Δ, which extrapolate to a full layer.

Predictions:

Time | rising barrier | distributed barrier
86400 s | θ = 0.4489 | θ = 0.4487
1 s | θ = 0.0367 | θ = 0.0285

The early entry for distributed sites uses the full integral of Comment 3, because k_f t is not large there. At the late time the two predictions agree within one part in a thousand. At the early time the rising barrier gives 1.28 times the coverage of the distributed one. Within these two models, the early reading discriminates and the late one hardly does.

Readings at one temperature fix a and k_f, hence the products A exp(−E₀/kT) and ν exp(−E_min/kT). They do not fix E₀ or E_min, because a change in either can be offset by a change in its prefactor.